\section*{Integrating a 1/f noise spectrum over two separate decades}

\section*{Problem}

The voltage noise of a MOSFET, referred to its gate, has the one-sided power spectral density
\begin{equation}
S(f)=\frac{K}{f},\qquad K=100\ \mu\mathrm{V}^2,
\label{eq:spectrum}
\end{equation}
at all frequencies from 1~Hz to 10~kHz. Capture and release of carriers by traps in the gate oxide is one possible source of such noise, but the calculation needs the spectrum alone. The value of $K$ is a round model parameter.

The noise is sent through an ideal band-pass filter, which has unit gain inside its band and zero gain outside.

\begin{enumerate}
\item Find the variance of the filtered voltage for a band from $f_1$ to $f_2$.
\item Show that the band from 1~Hz to 10~Hz and the band from 1~kHz to 10~kHz give the same variance, and find its value and the rms voltage.
\item The second band is 1000 times wider than the first. Explain why it does not carry more noise.
\end{enumerate}

Both edges of the second band are in kilohertz. A band from 1~Hz to 10~kHz is a different case, treated in the first variation.

\section*{Hints}

\begin{enumerate}
\item A spectral density is a variance per unit of frequency. What operation turns it into a variance?
\item Which function has the derivative $1/f$? Combine its values at the two band edges before inserting numbers.
\item For the third question, measure frequency in the upper band in units of 1~kHz, and follow what happens to $df$ and to $1/f$ separately.
\end{enumerate}

\section*{Full solution}

\subsection*{From the density to the variance}

Take the noise to be stationary, so that its statistical properties do not change during the measurement. The filtered voltage has zero mean, because the filter blocks zero frequency. Its variance is therefore its mean square.

The one-sided density is defined so that a narrow band of width $df$ at the positive frequency $f$ contributes $S(f)\,df$ to the mean square. Contributions from different frequencies add without cross terms, since different frequency components of stationary noise are uncorrelated. With unit gain between $f_1$ and $f_2$ and zero gain elsewhere,
\begin{equation}
\sigma^2(f_1,f_2)=\int_{f_1}^{f_2}S(f)\,df .
\label{eq:variance}
\end{equation}
No factor of 2 appears, because the one-sided density already includes the share of the negative frequencies. A two-sided density would be half as large and would be integrated over both $\pm f$, with the same result.

The units agree: $S$ is in $\mu\mathrm{V}^2/\mathrm{Hz}$ and $df$ in Hz, so $\sigma^2$ is in $\mu\mathrm{V}^2$. For the same reason $K=fS(f)$ is in $\mu\mathrm{V}^2$. Its number equals that of the density at 1~Hz, which is $100\ \mu\mathrm{V}^2/\mathrm{Hz}$.

\subsection*{The integral}

Insert Eq.~\eqref{eq:spectrum} into Eq.~\eqref{eq:variance}. The constant $K$ comes out of the integral, and $\ln f$ has the derivative $1/f$ for $f>0$:
\begin{align}
\sigma^2(f_1,f_2)
&=K\int_{f_1}^{f_2}\frac{df}{f}\nonumber\\
&=K\left(\ln f_2-\ln f_1\right)\nonumber\\
&=K\ln\frac{f_2}{f_1}.
\label{eq:log}
\end{align}
In the middle line both frequencies are understood as numbers in the same unit. The unit cancels in the last line, whose logarithm has a pure number as its argument. This answers the first question: the variance depends on the ratio of the band edges, not on their difference.

\subsection*{The two bands}

For the lower and the upper band,
\begin{align}
\sigma^2_{\mathrm{low}}&=K\ln\frac{10\ \mathrm{Hz}}{1\ \mathrm{Hz}}=K\ln 10,\\
\sigma^2_{\mathrm{high}}&=K\ln\frac{10\,000\ \mathrm{Hz}}{1000\ \mathrm{Hz}}=K\ln 10 .
\end{align}
The variances are equal for every value of $K$. Here
\begin{equation}
\sigma^2_{\mathrm{low}}=\sigma^2_{\mathrm{high}}
=100\ \mu\mathrm{V}^2\times 2.3026
=230.26\ \mu\mathrm{V}^2
=2.3026\times10^{-10}\ \mathrm{V}^2 ,
\end{equation}
and the rms voltage in either band is $\sqrt{230.26}\ \mu\mathrm{V}=15.17\ \mu\mathrm{V}$. Numerical quadrature over linear frequency, which makes no use of the logarithm, also gives $230.26\ \mu\mathrm{V}^2$ in each band.

\subsection*{Why the wider band carries no more}

In the upper band write $f=1000\,u$. As $f$ runs from 1~kHz to 10~kHz, $u$ runs from 1~Hz to 10~Hz. The width element grows, $df=1000\,du$, and the density falls, $K/f=K/(1000\,u)$. The two factors cancel:
\begin{equation}
\int_{1\ \mathrm{kHz}}^{10\ \mathrm{kHz}}\frac{K}{f}\,df
=\int_{1\ \mathrm{Hz}}^{10\ \mathrm{Hz}}\frac{K}{1000\,u}\,1000\,du
=\int_{1\ \mathrm{Hz}}^{10\ \mathrm{Hz}}\frac{K}{u}\,du .
\label{eq:scaling}
\end{equation}
The last integral is the variance of the lower band. This proves the equality without evaluating either integral.

The numbers show the same balance. The lower band is 9~Hz wide and has a mean density of $25.58\ \mu\mathrm{V}^2/\mathrm{Hz}$. The upper band is 9000~Hz wide and has a mean density of $0.02558\ \mu\mathrm{V}^2/\mathrm{Hz}$. Width times mean density is the same in both.

Equal variance does not mean equal waveforms. The two filtered voltages have the same rms size, but the one from the upper band varies 1000 times faster.

\subsection*{When a white floor is present}

The equality rests on the spectrum being purely $1/f$ in both bands. Suppose an uncorrelated white noise of constant density $S_w$ is added. Its variance is $S_w(f_2-f_1)$, so that
\begin{align}
\sigma^2_{\mathrm{low}}&=K\ln10+S_w\times 9\ \mathrm{Hz},\\
\sigma^2_{\mathrm{high}}&=K\ln10+S_w\times 9000\ \mathrm{Hz}.
\end{align}
The upper band now carries more. The equality remains a good approximation if $S_w\times9000\ \mathrm{Hz}\ll K\ln10$, that is, if $S_w$ is far below the mean $1/f$ density of the upper band, $0.02558\ \mu\mathrm{V}^2/\mathrm{Hz}$.

\subsection*{A check in the time domain}

The variance can also be found by generating a noise voltage, filtering it, and averaging its square over time. Start from independent Gaussian samples of variance $\pi K$, taken at the rate $f_s=100\,000$~Hz. Their variance is spread evenly from 0 to $f_s/2$, so their one-sided density is $2\pi K/f_s$.

Each new sample is then replaced by a weighted sum of itself and the earlier ones, with weights
\begin{equation}
h_0=1,\qquad h_n=h_{n-1}\,\frac{n-\tfrac12}{n}.
\end{equation}
These are the coefficients of the binomial series $(1-z)^{-1/2}=\sum_n h_n z^n$. A delay by one sample multiplies a component of frequency $f$ by $z=e^{-i\theta}$ with $\theta=2\pi f/f_s$. The squared gain is therefore
\begin{equation}
\left|1-e^{-i\theta}\right|^{-1}
=\frac{1}{\sqrt{2-2\cos\theta}}
=\frac{1}{2\sin(\theta/2)}
=\frac{1}{2\sin(\pi f/f_s)} .
\end{equation}
Multiplying by the white density gives
\begin{equation}
S_{\mathrm{sim}}(f)=\frac{\pi K}{f_s\sin(\pi f/f_s)}
\approx\frac{K}{f}\left[1+\frac16\left(\frac{\pi f}{f_s}\right)^2\right],
\qquad f\ll f_s ,
\end{equation}
where $x/\sin x\approx1+x^2/6$ was used. The weights are cut off after 20.97~s, which is about 21 periods of the lowest frequency in use.

Eight records of 20.97~s each are filtered, and the square is averaged over the middle 80\% of each record, because the sharp filter distorts the ends. This gives $222.1\pm5.6\ \mu\mathrm{V}^2$ for the lower band and $230.7\pm0.24\ \mu\mathrm{V}^2$ for the upper one. The uncertainties are standard errors estimated from the spread of the eight records. The lower value lies 1.5 standard errors below $K\ln10$, which is an ordinary statistical deviation. In the upper band the correction term adds
\begin{equation}
\frac{\pi^2K}{6f_s^2}\int_{f_1}^{f_2}f\,df
=\frac{\pi^2K}{12}\,\frac{f_2^2-f_1^2}{f_s^2}
\approx0.8\ \mu\mathrm{V}^2 ,
\end{equation}
so about $231.1\ \mu\mathrm{V}^2$ is expected there. The simulated value is within two standard errors of this.

The lower band is less certain because a record of length $T$ distinguishes frequencies about $1/T$ apart. It holds roughly $9\times21\approx190$ independent components in the lower band and 1000 times as many in the upper one. Their mean contributions fall as $1/f$ across either band, in the same proportions. The relative scatter of the sum then falls as $1/\sqrt N$ with their number $N$, so the lower band should scatter about $\sqrt{1000}\approx30$ times more. The two standard errors differ by a factor of 23, which agrees with this rough estimate. Slow noise thus needs a long measurement, even though its variance is no larger.

\section*{Variation 1: one band from 1 Hz to 10 kHz}

\textit{Find the variance and the rms voltage for the whole range. What happens when the band edges are moved outwards without limit?}

\medskip
The ratio of the edges is $10^4$, and Eq.~\eqref{eq:log} gives
\begin{equation}
\sigma^2=K\ln10^4=4K\ln10=921.03\ \mu\mathrm{V}^2 .
\end{equation}
The range consists of four adjoining decades, each with the variance $K\ln10$, and the variances add. The rms voltage is the square root of the sum, $30.35\ \mu\mathrm{V}$. It is twice the rms voltage of one decade, not four times.

Each further decade, at either end, adds another $230.26\ \mu\mathrm{V}^2$. Hence
\begin{equation}
K\ln\frac{f_2}{f_1}\to\infty
\quad\text{for } f_1\to0 \text{ at fixed } f_2,
\quad\text{and for } f_2\to\infty \text{ at fixed } f_1 .
\end{equation}
A variance of pure $1/f$ noise therefore has a meaning only for a band with a lower edge above zero and a finite upper edge. If the total variance of a real voltage is finite, its spectrum must depart from $1/f$ at both ends.

The growth is slow. Lowering $f_1$ from 1~Hz to 0.1~Hz raises the variance of the whole range from four to five units of $K\ln10$, and the rms voltage by the factor $\sqrt{5/4}\approx1.12$.

\section*{Variation 2: an exponent that is not quite 1}

\textit{Let the density be}
\begin{equation}
S(f)=\frac{K}{f_0}\left(\frac{f_0}{f}\right)^{\gamma},\qquad f_0=1\ \mathrm{Hz}.
\end{equation}
\textit{Compare the two original bands for $\gamma=0.9$ and $\gamma=1.1$.}

\medskip
Substitute $f=1000\,u$ in the upper band, as in Eq.~\eqref{eq:scaling}. The width element gives a factor 1000 and the density a factor $1000^{-\gamma}$, so
\begin{equation}
\frac{\sigma^2_{\mathrm{high}}}{\sigma^2_{\mathrm{low}}}=1000^{\,1-\gamma}.
\label{eq:ratio}
\end{equation}
This equals 1 for $\gamma=1$ and for no other real exponent.

For the variance itself, integrate the power. With $\gamma\neq1$,
\begin{equation}
\sigma^2_{\mathrm{low}}
=K f_0^{\gamma-1}\int_{f_0}^{10f_0}f^{-\gamma}\,df
=K\,\frac{10^{1-\gamma}-1}{1-\gamma}.
\end{equation}
As $\gamma\to1$, the expansion $10^{1-\gamma}\approx1+(1-\gamma)\ln10$ restores $K\ln10$.

For $\gamma=0.9$ the lower band carries $258.93\ \mu\mathrm{V}^2$. The ratio is $1000^{0.1}=1.9953$, and the upper band carries $516.62\ \mu\mathrm{V}^2$. For $\gamma=1.1$ the lower band carries $205.67\ \mu\mathrm{V}^2$. The ratio is $1000^{-0.1}=0.5012$, and the upper band carries $103.08\ \mu\mathrm{V}^2$. Quadrature confirms both ratios.

A change of 0.1 in the exponent thus alters the ratio by a factor of about 2, because the bands lie three decades apart. For a small deviation, Eq.~\eqref{eq:ratio} becomes
\begin{equation}
\frac{\sigma^2_{\mathrm{high}}}{\sigma^2_{\mathrm{low}}}
=e^{(1-\gamma)\ln1000}
\approx1+(1-\gamma)\ln1000
\approx1+6.9\,(1-\gamma).
\end{equation}
For the variances to agree within 1\%, relative to the lower one, $\gamma$ must lie within about 0.0014 of 1. Comparing the variances of two distant decades is therefore a sensitive test of the exponent, provided that a single power law holds over the whole range, the white floor is negligible, and the record is long enough to determine the variance of the lower band accurately.

The numerical output below lists the variances found by quadrature and by simulation.

\section*{Numbers as computed}
\begin{verbatim}
noise constant K = 100.0 uV^2
density at 1 Hz = 100 uV^2/Hz
density at 10 Hz = 10 uV^2/Hz
density at 1000 Hz = 0.1 uV^2/Hz
density at 10000 Hz = 0.01 uV^2/Hz
1 Hz-10 Hz: width = 9 Hz
1 Hz-10 Hz: mean density = 25.58 uV^2/Hz
1 Hz-10 Hz: variance by quadrature = 230.26 uV^2
1 Hz-10 Hz: rms = 15.17 uV
1 kHz-10 kHz: width = 9000 Hz
1 kHz-10 kHz: mean density = 0.02558 uV^2/Hz
1 kHz-10 kHz: variance by quadrature = 230.26 uV^2
1 kHz-10 kHz: rms = 15.17 uV
ln 10 = 2.3026
K ln 10 = 230.26 uV^2
K ln 10 in V^2 = 2.3026e-10 V^2
1 Hz-10 kHz: variance = 921.03 uV^2
1 Hz-10 kHz: rms = 30.35 uV
gamma = 0.9: variance 1 Hz-10 Hz = 258.93 uV^2
gamma = 0.9: variance 1 kHz-10 kHz = 516.62 uV^2
gamma = 0.9: ratio upper/lower = 1.9953
gamma = 1.1: variance 1 Hz-10 Hz = 205.67 uV^2
gamma = 1.1: variance 1 kHz-10 kHz = 103.08 uV^2
gamma = 1.1: ratio upper/lower = 0.5012
simulation: sampling rate = 100000 Hz
simulation: number of records = 8
simulation: length of a record = 20.97 s
simulated variance 1 Hz-10 Hz = 222.1 uV^2
its standard error = 5.6 uV^2
simulated variance 1 kHz-10 kHz = 230.7 uV^2
its standard error = 0.24 uV^2
\end{verbatim}
